# Fluorine transport through a reactive fluorocarbon film and thickness-limited etching: a numerical check

```python
"""Fluorine transport through a reactive fluorocarbon film to an etching substrate.

Result under test: the steady fluorine flux that reaches the substrate is
  J = G s / [(w+s) cosh(h/L) + (D/L + w s L/D) sinh(h/L)],  L = sqrt(D/k),
with a plateau for thin films, a 1/h window if D(1/w+1/s) << L, and an
exponential tail for h >> L.
Symbols (nm and s): G fluorine uptake per area and time, w return velocity to
the gas, s reaction velocity at the substrate, D diffusion coefficient, k rate
constant of loss in the film, h film thickness, L reaction length,
M_SUB and M_FILM fluorine atoms used per volume of substrate and film removed.
The independent side is a balance over thin layers solved as a linear system.
"""
import numpy as np
from scipy.constants import minute
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

G, W, D, K = 1000.0, 1000.0, 400.0, 1.0
S_FAST, S_SLOW = 4000.0, 40.0
M_SUB, M_FILM = 200.0, 100.0
L = np.sqrt(D / K)


def flux(h, s, k=K):
    """Derived substrate flux for k > 0."""
    length = np.sqrt(D / k)
    x = h / length
    b = D / length + W * s * length / D
    return G * s / ((W + s) * np.cosh(x) + b * np.sinh(x))


def exponent(h, s, k=K):
    """Derived local exponent -d ln J / d ln h."""
    length = np.sqrt(D / k)
    x = h / length
    b = D / length + W * s * length / D
    top = (W + s) * np.sinh(x) + b * np.cosh(x)
    return x * top / ((W + s) * np.cosh(x) + b * np.sinh(x))


def crossover(s, k=K):
    return (W + s) / (W * s / D + k)


def layer_system(h, s, k, cells):
    """Diagonal and neighbour coupling of the layer balance."""
    dz = h / cells
    link = D / dz
    top = 1 / (1 / W + dz / (2 * D))
    bottom = 1 / (1 / s + dz / (2 * D))
    diag = np.full(cells, 2 * link + k * dz)
    diag[0] += top - link
    diag[-1] += bottom - link
    return dz, link, top, bottom, diag


def layered(h, s, k=K, cells=1000):
    """Substrate flux and film consumption from the layer balance."""
    dz, link, top, bottom, diag = layer_system(h, s, k, cells)
    bands = np.full((3, cells), -link)
    bands[1] = diag
    rhs = np.zeros(cells)
    rhs[0] = top * G / W
    n = solve_banded((1, 1), bands, rhs)
    return bottom * n[-1], k * dz * n.sum()


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b)


# General flux, film consumption and local exponent
def film_loss(h, s):
    x = h / L
    return flux(h, s) * (np.cosh(x) - 1 + D / (L * s) * np.sinh(x))


for s in (S_FAST, S_SLOW):
    for h in (0.5, 5.0, 20.0, 60.0):
        j_num, q_num = layered(h, s)
        close(j_num, flux(h, s), 5e-5)
        close(q_num, film_loss(h, s), 5e-5)
        up, down = layered(1.01 * h, s)[0], layered(0.99 * h, s)[0]
        m_num = -np.log(up / down) / np.log(1.01 / 0.99)
        assert abs(m_num - exponent(h, s)) < 1e-3

# Non-reactive film: resistances in series, then the 1/h law without s
for s in (S_FAST, S_SLOW):
    for h in (1.0, 30.0):
        close(layered(h, s, 0.0)[0], (G / W) / (1 / W + 1 / s + h / D), 1e-8)
    close(layered(1e5, s, 0.0)[0], G * D / (W * 1e5), 1e-3)

# First effect of a thin reactive film; the remainder is of order h*h_c/(2 L^2)
for s in (S_FAST, S_SLOW):
    h = 0.01 * crossover(s)
    growth = (G * s / (W + s)) / layered(h, s, cells=50)[0] - 1
    close(growth, h / crossover(s), 2e-3)


# Centre of the 1/h window: exponent one, largest h*J
def thickness_at(m, s, k):
    return brentq(lambda h: exponent(h, s, k) - m, 1e-3, 20 * np.sqrt(D / k))


h_star = thickness_at(1.0, S_FAST, K)
peak = minimize_scalar(lambda h: -h * layered(h, S_FAST)[0],
                       bounds=(2, 30), method="bounded",
                       options={"xatol": 1e-4})
close(peak.x, h_star, 1e-2)
h_star_est = (3 * crossover(S_FAST) * L**2) ** (1 / 3)
k_weak = 1e-6
weak_est = (3 * crossover(S_FAST, k_weak) * D / k_weak) ** (1 / 3)
close(thickness_at(1.0, S_FAST, k_weak), weak_est, 1e-3)
h_mid = thickness_at(1.0, S_FAST, k_weak)
for h in (0.5 * h_mid, 2 * h_mid):
    approx = 1 - crossover(S_FAST, k_weak) / h + h**2 * k_weak / (3 * D)
    dev = exponent(h, S_FAST, k_weak) - 1
    assert abs(approx - 1 - dev) < 0.01 * abs(dev)
window = [thickness_at(m, S_FAST, K) for m in (0.9, 1.1)]

# Strong film reaction with D/L = w: exponential at once, no 1/h window
k_strong = W**2 / D
L_strong = np.sqrt(D / k_strong)
for h in (0.2, 1.0, 2.0):
    expected = G * S_FAST / (W + S_FAST) * np.exp(-h / L_strong)
    close(layered(h, S_FAST, k_strong)[0], expected, 2e-4)
strong = [thickness_at(m, S_FAST, k_strong) for m in (0.9, 1.1)]

# Exponential tail and limiting selectivity
h_far = 6 * L
far = [layered(h_far, s, cells=3000)[0] for s in (S_FAST, S_SLOW)]
for s, j_num in zip((S_FAST, S_SLOW), far):
    tail = 2 * G * s * np.exp(-h_far / L) / ((D / L + s) * (1 + W * L / D))
    close(j_num, tail, 5e-4)
ratio_limit = (1 + D / (L * S_SLOW)) / (1 + D / (L * S_FAST))
close(far[0] / far[1], ratio_limit, 5e-4)

# Inward drift of film material that replaces consumed film
H = 10.0


def drift_equations(z, y):
    n, j, u = y
    return np.vstack(((u * n - j) / D, -K * n, -K * n / M_FILM))


def drift_ends(a, b):
    return np.array([a[1] - G + W * a[0], b[1] - S_FAST * b[0], b[2]])


mesh = np.linspace(0, H, 101)
guess = np.vstack((1 - 0.95 * mesh / H, np.full(101, 40.0), np.zeros(101)))
drift = solve_bvp(drift_equations, drift_ends, mesh, guess, tol=1e-7)
assert drift.success
drift_number = drift.y[2, 0] * H / D
drift_change = drift.y[1, -1] / flux(H, S_FAST) - 1
assert 0 < drift_change < drift_number < 0.01
close(drift.y[2, 0], film_loss(H, S_FAST) / M_FILM, 0.01)

# Slowest relaxation: layer-matrix eigenvalue against the root condition
dz, link, _, _, diag = layer_system(H, S_FAST, K, 300)
off = np.full(299, -link)
matrix = (np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)) / dz
rate_num = np.linalg.eigvalsh(matrix)[0]
q = brentq(lambda q: (q**2 - W * S_FAST / D**2) * np.sin(q * H)
           - q * (W + S_FAST) / D * np.cos(q * H), np.pi / (2 * H), np.pi / H)
close(rate_num, K + D * q**2, 1e-3)


def speed(h, s):
    return flux(h, s) / M_SUB * minute


print(f"uptake G = {G:.0f} nm^-2 s^-1 = {G * 1e14:.1e} cm^-2 s^-1")
print(f"return velocity w = {W:.0f} nm/s")
print(f"reaction velocity s: fast {S_FAST:.0f}, slow {S_SLOW:.0f} nm/s")
print(f"diffusion coefficient D = {D:.0f} nm^2/s")
print(f"film loss constant k = {K:.1f} s^-1")
print(f"F used per volume: substrate {M_SUB:.0f}, film {M_FILM:.0f} nm^-3")
print(f"reaction length L = {L:.1f} nm, D/L = {D / L:.1f} nm/s")
for name, s in (("fast", S_FAST), ("slow", S_SLOW)):
    print(f"{name}: D(1/w+1/s) = {D * (1 / W + 1 / s):.4f} nm, "
          f"h_c = {crossover(s):.4f} nm")
    print(f"{name}: zero-thickness limit of flux = {flux(0, s):.2f} nm^-2 s^-1")
print("h (nm) | fast nm/min, exponent | slow nm/min, exponent | ratio")
for h in (0.0, 0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 20.0, 60.0):
    print(f"{h:5.1f} | {speed(h, S_FAST):8.3f} {exponent(h, S_FAST):6.3f} | "
          f"{speed(h, S_SLOW):7.3f} {exponent(h, S_SLOW):6.3f} | "
          f"{flux(h, S_FAST) / flux(h, S_SLOW):6.3f}")
print(f"selectivity limit for h >> L = {ratio_limit:.4f}")
print(f"fast, exponent 1 at h* = {h_star:.3f} nm")
print(f"estimate (3 h_c L^2)^(1/3) = {h_star_est:.3f} nm")
print(f"fast, exponent 0.9 to 1.1: {window[0]:.2f} to {window[1]:.2f} nm")
print(f"ratio of these thicknesses = {window[1] / window[0]:.3f}")
print(f"fast, J h w/(G D) at h* = {flux(h_star, S_FAST) * h_star * W / G / D:.4f}")
print(f"fast, rate at 5 nm / rate at 10 nm = "
      f"{speed(5, S_FAST) / speed(10, S_FAST):.4f}")
print(f"strong film loss: k = {k_strong:.0f} s^-1, L = {L_strong:.2f} nm")
print(f"strong film loss: exponent 0.9 to 1.1: "
      f"{strong[0]:.3f} to {strong[1]:.3f} nm, ratio {strong[1] / strong[0]:.3f}")
j10, q10 = flux(H, S_FAST), film_loss(H, S_FAST)
back10 = G - j10 - q10
print(f"fast, h = {H:.0f} nm: to substrate {j10:.3f} nm^-2 s^-1")
print(f"fast, h = {H:.0f} nm: consumed in film {q10:.3f} nm^-2 s^-1")
print(f"fast, h = {H:.0f} nm: returned to gas {back10:.3f} nm^-2 s^-1")
print(f"density at top {back10 / W:.4f}, at substrate {j10 / S_FAST:.5f} nm^-3")
print(f"film replacement speed u(0) = {q10 / M_FILM * minute:.3f} nm/min")
print(f"drift number u(0)h/D = {drift_number:.2e}")
print(f"relative flux change by drift = {drift_change:.2e}")
print(f"slowest relaxation time at {H:.0f} nm = {1 / rate_num:.4f} s")
print("all tests passed")
```

Printed output:

```
uptake G = 1000 nm^-2 s^-1 = 1.0e+17 cm^-2 s^-1
return velocity w = 1000 nm/s
reaction velocity s: fast 4000, slow 40 nm/s
diffusion coefficient D = 400 nm^2/s
film loss constant k = 1.0 s^-1
F used per volume: substrate 200, film 100 nm^-3
reaction length L = 20.0 nm, D/L = 20.0 nm/s
fast: D(1/w+1/s) = 0.5000 nm, h_c = 0.5000 nm
fast: zero-thickness limit of flux = 800.00 nm^-2 s^-1
slow: D(1/w+1/s) = 10.4000 nm, h_c = 10.2970 nm
slow: zero-thickness limit of flux = 38.46 nm^-2 s^-1
h (nm) | fast nm/min, exponent | slow nm/min, exponent | ratio
  0.0 |  240.000  0.000 |  11.538  0.000 | 20.800
  0.1 |  199.994  0.167 |  11.427  0.010 | 17.501
  0.5 |  119.969  0.500 |  11.001  0.047 | 10.905
  1.0 |   79.939  0.668 |  10.505  0.091 |  7.610
  2.0 |   47.884  0.804 |   9.619  0.171 |  4.978
  5.0 |   21.550  0.932 |   7.581  0.371 |  2.843
 10.0 |   10.922  1.038 |   5.392  0.634 |  2.025
 20.0 |    4.943  1.296 |   3.016  1.091 |  1.639
 60.0 |    0.584  3.014 |   0.391  3.005 |  1.495
selectivity limit for h >> L = 1.4925
fast, exponent 1 at h* = 8.139 nm
estimate (3 h_c L^2)^(1/3) = 8.434 nm
fast, exponent 0.9 to 1.1: 3.88 to 12.79 nm
ratio of these thicknesses = 3.295
fast, J h w/(G D) at h* = 0.9136
fast, rate at 5 nm / rate at 10 nm = 1.9730
strong film loss: k = 2500 s^-1, L = 0.40 nm
strong film loss: exponent 0.9 to 1.1: 0.360 to 0.440 nm, ratio 1.222
fast, h = 10 nm: to substrate 36.407 nm^-2 s^-1
fast, h = 10 nm: consumed in film 4.741 nm^-2 s^-1
fast, h = 10 nm: returned to gas 958.851 nm^-2 s^-1
density at top 0.9589, at substrate 0.00910 nm^-3
film replacement speed u(0) = 2.845 nm/min
drift number u(0)h/D = 1.19e-03
relative flux change by drift = 2.84e-04
slowest relaxation time at 10 nm = 0.0272 s
all tests passed
```
